# A write that stops short of the bitline

**Student:** I have the write level of a subthreshold SRAM cell. The bitline is at 0, the wordline at $V_{DD}$, and the high node ends at exactly 0 whenever the access transistor is stronger than the pull-up.

**Lecturer:** That answer is wrong. Let us fix the premises, then put your attempt on the board under that label.

The opposite node is held at 0, and $V$ is the steady level of the node being written. The access transistor is n-type, with its source at the bitline and its drain at the node. The pull-up is p-type, with its source at $V_{DD}$ and its drain at the node. Both have a gate drive of magnitude $V_{DD}$. The pull-down on this node has its gate at 0, and we set its current to zero.

For each conducting device we take the subthreshold law, with magnitudes for the p-type one:

$$I = I_0\,e^{V_{GS}/(n v_T)}\left(1-e^{-V_{DS}/v_T}\right),\qquad v_T=\frac{k_BT}{q}.$$

The threshold voltage is absorbed in $I_0$, which does not depend on drain voltage. The slope factor $n$ is the same for both devices. Let $I_A$ and $I_P$ be the access and pull-up currents without the drain bracket. At equal gate drive the exponentials cancel in their ratio, so $g=I_P/I_A$ is the ratio of the prefactors $I_0$.

Our model FinFET cell has $V_{DD}=$ 0.25 V, $T=$ 300 K and $g=$ 0.8. Hence $v_T=$ 25.9 mV.

## The wrong attempt

**Student:** Under protest, then. The supply is 9.67 times $v_T$, so the access transistor is saturated:

$$I_{\text{acc}}=I_A. \qquad\text{(wrong)}$$

Balance with the pull-up would require

$$g\left(1-e^{-(V_{DD}-V)/v_T}\right)=1. \qquad\text{(wrong)}$$

For $0\le V\le V_{DD}$ the left side is below $g$, and $g<1$. The pull-up loses at every level, so the node falls to the bitline: $V=0$ **(wrong)**.

## The symptom

**Lecturer:** What stops the node at 0?

**Student:** The bitline. The node can't go below the potential it is being discharged to.

**Lecturer:** Your equations don't say that. At $V=0$ they still give a net current out of the node of

$$I_A\left[1-g\left(1-e^{-V_{DD}/v_T}\right)\right],$$

which is 0.200 $I_A$ here. They drive the node below 0, and you stopped it by hand. At $V=0$ the access transistor has no drain-source voltage, yet you let it carry its full current.

**Student:** But the saturation argument is sound. At $V_{DS}=V_{DD}$ the drain bracket is 0.99994.

**Lecturer:** That is its value at the start of the write, when $V=V_{DD}$. The steady level is set at the end. The faulty line is $I_{\text{acc}}=I_A$: the drain-source voltage of the access transistor is $V$, the unknown itself, and $V_{DD}\gg v_T$ does not make $V\gg v_T$.

## The mended derivation

**Student:** Fine, I keep the bracket:

$$g\left(1-e^{-(V_{DD}-V)/v_T}\right)=1-e^{-V/v_T}.$$

How do I know that this has one solution, and that the node goes there?

**Lecturer:** As $V$ rises, the pull-up current falls and the access current rises. The net current into the node therefore decreases steadily with $V$. It is positive at $V=0$ and negative at $V=V_{DD}$, so it vanishes once in between. Starting from $V_{DD}$, the node falls towards that point.

Now put $x=e^{-V/v_T}$ and $\delta=e^{-V_{DD}/v_T}$. The balance becomes $g(1-\delta/x)=1-x$. Multiplying by $x$ gives

$$x^2-(1-g)\,x-g\delta=0.$$

The product of the roots is $-g\delta<0$, so one root is positive. Since $x>0$, that is the one we need:

$$V=-v_T\ln\frac{(1-g)+\sqrt{(1-g)^2+4g\delta}}{2}.$$

For fixed $g<1$ and $\delta\to0$ this becomes

$$V\to -v_T\ln(1-g).$$

**Student:** You want $g$ well below 1 for that. Is 0.8 low enough?

**Lecturer:** We can bound the difference. The quadratic gives $x-(1-g)=g\delta/x$, so $x>1-g$. With $\ln(1+y)<y$ for $y>0$,

$$0<-v_T\ln(1-g)-V=v_T\ln\left(1+\frac{g\delta}{x(1-g)}\right)<\frac{v_T\,g\delta}{(1-g)^2}.$$

The bound is 0.0326 mV. The short formula gives 41.61 mV and the full root gives 41.57 mV.

## The size of the error

**Student:** So I said 0, and the level is 41.6 mV. That's hardly a scandal.

**Lecturer:** It is 16.6 % of the supply, and your answer misses all of it. In units of $v_T$ the level is 1.61, so the drain bracket of the access transistor is 0.800. At this level your saturated current is too large by 25.0 %.

| Quantity at $g=$ 0.8 | Wrong attempt | Mended result |
|---|---:|---:|
| Node level $V$ | 0 mV | 41.6 mV |
| Access current at that level, over $I_A$ | 1 | 0.800 |

## Where the abrupt limit comes from

**Student:** My version at least had a sharp limit at $g=1$. Yours has a smooth logarithm. Where did the abruptness go?

**Lecturer:** Ask which $g$ produces a chosen level. Set $V=fV_{DD}$ with $0<f<1$ and solve the balance for $g$:

$$g=\frac{1-e^{-fV_{DD}/v_T}}{1-e^{-(1-f)V_{DD}/v_T}}.$$

As $V_{DD}/v_T\to\infty$, both exponentials vanish and $g\to1$ for every such $f$. All levels at a fixed fraction of the supply crowd together at $g=1$.

**Student:** And at $g=1$ itself? The short formula diverges there.

**Lecturer:** Its condition, fixed $g<1$ with $\delta\to0$, is not met there. The full root gives $x=\sqrt{\delta}$, hence $V=V_{DD}/2$.

**Student:** At 0.25 V the supply isn't infinite. How abrupt is it in this cell?

**Lecturer:** Take $f=1/4$ and $f=3/4$. The node crosses the middle half of the supply while $g$ goes from 0.912 to 1.10. For the steepness at the centre, differentiate the quadratic with respect to $g$ and set $g=1$, $x=\sqrt\delta$:

$$2\sqrt\delta\,\frac{dx}{dg}+\sqrt\delta-\delta=0.$$

With $dV/dg=-(v_T/x)\,dx/dg$ this gives

$$\left.\frac{dV}{dg}\right|_{g=1}=\frac{v_T}{2}\left(e^{V_{DD}/(2v_T)}-1\right).$$

Here, that is 16.1 mV for each hundredth of $g$.

**Student:** So the limit at $g=1$ survives, but below it the node stops at $-v_T\ln(1-g)$ instead of 0.

**Lecturer:** Yes, for fixed $g<1$ and $V_{DD}\gg v_T$. The level is where the access transistor's drain bracket has shrunk enough for its current to match the pull-up's.